\section{Anion size and contact ion pairing of a photoacid}

The acid that light releases from a photoacid generator is described here as two ions: an anion $\mathrm{X^-}$ and a carrier cation $\mathrm{BH^+}$, which is a proton bound to a basic site B of the resist. The two ions either move separately or form a contact pair,
\begin{equation}
\mathrm{BH^+} + \mathrm{X^-} \;\rightleftharpoons\; \mathrm{BH^+X^-}.
\label{eq:reaction}
\end{equation}
We derive the equilibrium constant of this reaction from the Coulomb energy and classical statistical mechanics, and from it the condition under which a larger anion leaves more of the cations free.

\subsection{Premises and conventions}

SI units are used. The elementary charge is $e$, the vacuum permittivity $\varepsilon_0$, the Boltzmann constant $k$, the Planck constant $h$ and the Avogadro constant $N_A$. The molar concentrations of free cations, free anions and pairs are $c_+$, $c_-$ and $c_p$, in mol/m$^3$. The association constant is defined by their equilibrium values,
\begin{equation}
K_A=\frac{c_p}{c_+c_-},
\label{eq:defK}
\end{equation}
and has the unit m$^3$/mol. Weaker pairing means a smaller $K_A$ at the same temperature and in the same medium. The model consists of four premises.

\begin{enumerate}
\item[(P1)] \emph{Medium.} The resist is a uniform, linear, isotropic dielectric of static relative permittivity $\varepsilon$, held at temperature $T$ in a macroscopic volume $V$ whose surfaces are disregarded. The permittivity does not depend on the kind or the number of ions.

\item[(P2)] \emph{Ions.} Cation and anion are hard spheres of radii $R_+$ and $R_-$ with charges $+e$ and $-e$ at their centres. The distance $r$ between the centres cannot fall below the contact distance
\begin{equation}
a=R_++R_- .
\label{eq:a}
\end{equation}
For $r\ge a$ the ions interact as point charges in the medium. Pairing changes neither the internal states of an ion nor its own solvation free energy; in particular, the proton stays on its carrier.

\item[(P3)] \emph{Statistics.} The centres of the ions move classically, and reaction~\eqref{eq:reaction} is at equilibrium. The acid supplies all the ions, so that cations and anions are equal in number. Free cations, free anions and pairs form an ideal mixture: the interaction between the two members of a pair is kept, every other interaction is set to zero, and no larger clusters form.

\item[(P4)] \emph{Contact state.} Two ions count as a pair when the vector between their centres lies in a region that adjoins contact and has the volume of a sphere of radius $a$,
\begin{equation}
v=\frac{4\pi}{3}a^3 .
\label{eq:v}
\end{equation}
Throughout this region the pair is assigned the energy that it has at $r=a$.
\end{enumerate}

Premise (P4) makes two separate choices, one of a volume and one of an energy. Since the hard cores exclude $r<a$, we realise the region as the shell $a\le r\le\lambda a$, whose volume is
\begin{equation}
\int_a^{\lambda a}4\pi r^2\,dr=\frac{4\pi}{3}\left(\lambda^3-1\right)a^3 .
\label{eq:shellvol}
\end{equation}
This equals $v$ for $\lambda=2^{1/3}$.

\subsection{The energy of a pair}

By (P1) and (P2), Coulomb's law gives the radial force between the ions as $-e^2/(4\pi\varepsilon_0\varepsilon r^2)$, where the negative sign denotes attraction. We take the zero of the interaction energy $u$ at infinite separation. Then $u(r)$ is the work done by this force as the ions move from the distance $r$ to infinity:
\begin{equation}
u(r)=-\int_r^\infty\frac{e^2}{4\pi\varepsilon_0\varepsilon\,r'^2}\,dr'
=-\frac{e^2}{4\pi\varepsilon_0\varepsilon\,r},\qquad r\ge a .
\label{eq:u}
\end{equation}
The distance at which the magnitude of this energy equals $kT$ is the Bjerrum length,
\begin{equation}
l_B=\frac{e^2}{4\pi\varepsilon_0\varepsilon kT}.
\label{eq:lB}
\end{equation}
It depends on the medium and the temperature and contains no ionic radius. In terms of $l_B$,
\begin{equation}
\frac{u(r)}{kT}=-\frac{l_B}{r},\qquad b\equiv-\frac{u(a)}{kT}=\frac{l_B}{a},
\label{eq:b}
\end{equation}
so that the positive number $b$ is the binding energy at contact in units of $kT$.

\subsection{The law of mass action}

By (P3), the partition function of one free ion of mass $m_\pm$ is a classical phase-space integral over its centre, multiplied by a factor $z_\pm$ that contains its internal states and its solvation free energy. Each of the three momentum components contributes the Gaussian integral
\begin{equation}
\frac1h\int_{-\infty}^{\infty}\exp\!\left(-\frac{p^2}{2m_\pm kT}\right)dp
=\frac{\sqrt{2\pi m_\pm kT}}{h}\equiv\frac{1}{\Lambda_\pm},
\end{equation}
and the position contributes the volume $V$. Hence
\begin{equation}
q_\pm=\frac{z_\pm V}{\Lambda_\pm^3}.
\label{eq:qfree}
\end{equation}

In a pair the kinetic energy is the sum of those of the two ions, so the momentum integrals give the same factors $\Lambda_\pm^{-3}$. By (P2) the factors $z_\pm$ are also the same. The remaining integral runs over the two positions $\mathbf x_+$ and $\mathbf x_-$. We change to the variables $\mathbf x_+$ and $\mathbf r=\mathbf x_--\mathbf x_+$, a transformation with unit Jacobian. The energy does not depend on $\mathbf x_+$ at fixed $\mathbf r$, so the integral over $\mathbf x_+$ gives $V$, and
\begin{equation}
q_p=\frac{z_+z_-V}{\Lambda_+^3\Lambda_-^3}\,J,\qquad
J=\int_{\mathrm{pair}}\exp\!\left(-\frac{u_p(\mathbf r)}{kT}\right)d^3r .
\label{eq:qpair}
\end{equation}
Here $u_p$ is the energy assigned to the pair, and the integral extends over the separations that count as paired. No symmetry number appears, because the two members of a pair are distinguishable. The configuration integral $J$ has the dimension of a volume. Dividing Eq.~\eqref{eq:qpair} by the two functions of Eq.~\eqref{eq:qfree} gives
\begin{equation}
\frac{q_p}{q_+q_-}=\frac{J}{V}.
\label{eq:qratio}
\end{equation}
The masses, the internal states and the solvation free energies have cancelled. Whatever their dependence on the size of the anion, that size can enter the equilibrium only through $J$.

Let the exposure have produced $N$ cations and $N$ anions, of which $N_p$ of each kind are paired. The numbers of free ions are $N_+=N_-=N-N_p$. The partition function of the ideal mixture is the product of $q_i^{N_i}/N_i!$ over the three species $i=+,-,p$. For macroscopic numbers, Stirling's formula $\ln N_i!\simeq N_i\ln N_i-N_i$ gives the Helmholtz free energy
\begin{equation}
F=kT\sum_i N_i\left(\ln\frac{N_i}{q_i}-1\right).
\label{eq:F}
\end{equation}
Forming one pair raises $N_p$ by one and lowers each of $N_+$ and $N_-$ by one. Since the derivative of $N_i[\ln(N_i/q_i)-1]$ with respect to $N_i$ is $\ln(N_i/q_i)$, we have at fixed $N$, $V$ and $T$
\begin{align}
\frac{dF}{dN_p}&=kT\ln\frac{N_p\,q_+q_-}{(N-N_p)^2\,q_p},
\label{eq:dF}\\
\frac{d^2F}{dN_p^2}&=kT\left(\frac1{N_p}+\frac2{N-N_p}\right)>0 .
\end{align}
The first derivative thus rises monotonically from $-\infty$ at $N_p=0$ to $+\infty$ at $N_p=N$. It has one zero, which is the minimum of $F$ and therefore the equilibrium state. There the argument of the logarithm equals one, and Eq.~\eqref{eq:qratio} gives
\begin{equation}
\frac{N_p}{N_+N_-}=\frac{J}{V}.
\end{equation}
Substituting $N_i=N_AVc_i$ turns the left side into $c_p/(N_AVc_+c_-)$. The volume cancels, and the definition~\eqref{eq:defK} yields
\begin{equation}
K_A=N_AJ .
\label{eq:KJ}
\end{equation}
This relation rests on (P1) to (P3) and holds for any choice of a finite pair region.

\subsection{The association constant of the contact model}

Premise (P4) now fixes $J$. It sets $u_p=u(a)$, so by Eq.~\eqref{eq:b} the integrand of Eq.~\eqref{eq:qpair} is the constant $\exp(l_B/a)$. The integral is this constant times the volume~\eqref{eq:v}, and Eq.~\eqref{eq:KJ} becomes
\begin{equation}
\boxed{\,K_A=\frac{4\pi N_Aa^3}{3}\exp\!\left(\frac{l_B}{a}\right),\qquad
l_B=\frac{e^2}{4\pi\varepsilon_0\varepsilon kT}\,}
\label{eq:fuoss}
\end{equation}
This is the Fuoss association constant, valid under (P1) to (P4). With $a$ in metres it is obtained in m$^3$/mol.

Its two factors correspond to two terms of a free energy. Choose a reference concentration $c^\circ$, and let $v^\circ=1/(N_Ac^\circ)$ be the volume per particle at that concentration. The standard free energy of forming one pair is then
\begin{equation}
\Delta g^\circ=-kT\ln\left(K_Ac^\circ\right)
=-kT\,\frac{l_B}{a}+kT\ln\frac{v^\circ}{v}.
\label{eq:dg}
\end{equation}
The first term is the electrostatic energy at contact. The second is $-T$ times the change of translational entropy, $k\ln(v/v^\circ)$, when the volume open to one ion relative to the other changes from $v^\circ$ to $v$. An increase of $a$ makes the first term less negative, which opposes pairing. It also enlarges $v$ and lowers the second term, which favours pairing. The effect of the anion's size is decided by the balance of these two changes.

\subsection{Dependence on the size of the anion}

We vary $R_-$ at fixed $R_+$, $\varepsilon$ and $T$. By Eq.~\eqref{eq:a}, $da=dR_-$, and $l_B$ stays constant. The logarithm of Eq.~\eqref{eq:fuoss} depends on $a$ through $3\ln a+l_B/a$, so
\begin{equation}
\frac{d\ln K_A}{da}=\frac3a-\frac{l_B}{a^2}=\frac{3a-l_B}{a^2}.
\label{eq:slope}
\end{equation}
The denominator is positive, and the sign is that of $3a-l_B$. Therefore
\begin{equation}
\boxed{\,\frac{dK_A}{dR_-}<0\quad\Longleftrightarrow\quad
a<a^*\equiv\frac{l_B}{3}\,}
\label{eq:criterion}
\end{equation}
In the contact model, enlarging the anion weakens pairing only while the contact distance is below one third of the Bjerrum length. Beyond that distance the gain of pair volume outweighs the loss of binding energy, and enlarging the anion strengthens pairing.

By Eqs.~\eqref{eq:a}, \eqref{eq:lB} and \eqref{eq:b}, the condition has three equivalent forms:
\begin{equation}
|u(a)|>3kT,\qquad R_-<\frac{l_B}{3}-R_+,\qquad
\varepsilon<\varepsilon^*\equiv\frac{e^2}{12\pi\varepsilon_0kTa}.
\label{eq:forms}
\end{equation}
The second form shows that, for a carrier with $R_+\ge l_B/3$, no increase of the anion radius weakens pairing. The third gives the largest permittivity up to which a small increase does so at a given contact distance.

Since the slope~\eqref{eq:slope} changes sign once, from negative to positive, $a^*$ is the global minimum of $K_A(a)$. Inserting $a=l_B/3$ in Eq.~\eqref{eq:fuoss} gives
\begin{equation}
K_{\min}=\frac{4\pi N_A\,l_B^3}{81}\exp(3).
\label{eq:Kmin}
\end{equation}
This lower bound depends on the medium and the temperature alone. No choice of radii brings the association constant of the model below it.

Criterion~\eqref{eq:criterion} concerns an infinitesimal change of size. Replacing one anion by a larger one changes the contact distance by a finite amount, from $a_1$ to $a_2>a_1$, and Eq.~\eqref{eq:fuoss} gives
\begin{equation}
\frac{K_A(a_2)}{K_A(a_1)}=\left(\frac{a_2}{a_1}\right)^{3}
\exp\!\left[-l_B\left(\frac1{a_1}-\frac1{a_2}\right)\right].
\label{eq:ratio}
\end{equation}
To find when this ratio is below one, define the mean distance
\begin{equation}
\bar a=\frac{\int_{a_1}^{a_2}a\,a^{-2}\,da}{\int_{a_1}^{a_2}a^{-2}\,da}
=\frac{a_1a_2}{a_2-a_1}\ln\frac{a_2}{a_1}.
\label{eq:abar}
\end{equation}
It is an average of $a$ with the positive weight $a^{-2}$, and so lies between $a_1$ and $a_2$. By this definition $\ln(a_2/a_1)=\bar a\,(1/a_1-1/a_2)$, and the logarithm of Eq.~\eqref{eq:ratio} factorises:
\begin{equation}
\ln\frac{K_A(a_2)}{K_A(a_1)}=\left(\frac1{a_1}-\frac1{a_2}\right)\left(3\bar a-l_B\right).
\label{eq:finite}
\end{equation}
The first factor is positive. The replacement therefore weakens pairing if and only if $\bar a<l_B/3$, and $a_2\le l_B/3$ is a sufficient condition.

\subsection{The fraction of free cations}

Let $c=c_++c_p$ be the total concentration of acid formed by the exposure, and let $f=c_+/c$ be the fraction of the carrier cations that are free. By (P3), $c_-=c_+=fc$ and $c_p=(1-f)c$. Equation~\eqref{eq:defK} becomes
\begin{equation}
K_Ac\,f^2=1-f .
\label{eq:ostwald}
\end{equation}
The product of the two roots of this quadratic is $-1/(K_Ac)$, so one of them is positive. Multiplying its numerator and denominator by $1+\sqrt{1+4K_Ac}$ gives
\begin{equation}
f=\frac{\sqrt{1+4K_Ac}-1}{2K_Ac}=\frac{2}{1+\sqrt{1+4K_Ac}},
\label{eq:f}
\end{equation}
which lies between zero and one. Equation~\eqref{eq:ostwald} can also be written $f\sqrt{K_Ac}=\sqrt{1-f}$. For $K_Ac\to\infty$ the fraction $f$ tends to zero and the right side to one, so that $f\simeq(K_Ac)^{-1/2}$ in this limit.

To obtain the response of $f$ to the anion's size at fixed $c$, take the logarithm of Eq.~\eqref{eq:ostwald} and differentiate:
\begin{equation}
d\ln K_A+2\,d\ln f=-\frac{f}{1-f}\,d\ln f,
\qquad\text{so}\qquad
\frac{d\ln f}{d\ln K_A}=-\frac{1-f}{2-f}.
\label{eq:dlnf}
\end{equation}
The chain rule and Eq.~\eqref{eq:slope} then give
\begin{equation}
\frac{d\ln f}{da}=\frac{1-f}{2-f}\;\frac{l_B-3a}{a^2}.
\label{eq:dfda}
\end{equation}
The first factor lies between $0$ and $1/2$. The free fraction thus rises with the size of the anion for $a<l_B/3$, is largest at $a=l_B/3$, and falls beyond. The acid concentration changes the magnitude of this response and leaves the position of the maximum unchanged.

\subsection{How the threshold follows from the definition of a pair}

Equation~\eqref{eq:KJ} does not use (P4), so the part played by that premise can be found by changing its choices in turn.

First keep the contact energy and let the pair volume be proportional to $a^n$, with $n>0$. The term $3\ln a$ in $\ln K_A$ becomes $n\ln a$, the slope becomes $(na-l_B)/a^2$, and the threshold moves to $l_B/n$. The number 3 in criterion~\eqref{eq:criterion} is therefore the exponent of $a$ in the pair volume. A constant factor in that volume multiplies $K_A$ and does not move the threshold.

Next keep the shell $a\le r\le\lambda a$ and use the Coulomb energy~\eqref{eq:u} at every point of it. Equation~\eqref{eq:KJ} gives the constant
\begin{equation}
K_s=4\pi N_A\int_a^{\lambda a}r^2\exp\!\left(\frac{l_B}{r}\right)dr .
\label{eq:Ks}
\end{equation}
With the substitution $r=as$, its ratio to the constant~\eqref{eq:fuoss} is
\begin{equation}
\frac{K_s}{K_A}=3\int_1^\lambda s^2\exp\!\left[-b\left(1-\frac1s\right)\right]ds .
\label{eq:Ksratio}
\end{equation}
For $s>1$ the exponential is below one, so the ratio is below $\lambda^3-1$. For $\lambda=2^{1/3}$ this means $K_s<K_A$. Differentiating Eq.~\eqref{eq:Ks} with respect to both limits by Leibniz's rule gives
\begin{equation}
\frac{dK_s}{da}=4\pi N_Aa^2\left[\lambda^3\exp\!\left(\frac b\lambda\right)-\exp(b)\right].
\label{eq:dKs}
\end{equation}
The bracket is negative if and only if $3\ln\lambda<b\,(1-1/\lambda)$, that is, for
\begin{equation}
a<a_s\equiv\frac{l_B}{3}\,\frac{1-1/\lambda}{\ln\lambda}.
\label{eq:as}
\end{equation}
As $\lambda\to1$, both $1-1/\lambda$ and $\ln\lambda$ equal $\lambda-1$ to first order, and $a_s$ tends to $l_B/3$. For $\lambda=2^{1/3}$ the threshold is $a_s=0.298\,l_B$. The minimum thus persists when the Coulomb energy varies across the shell.

Finally, replace the upper limit $\lambda a$ in Eq.~\eqref{eq:Ks} by a radius that is larger than $a$ and independent of it. The first term in the bracket of Eq.~\eqref{eq:dKs} came from the motion of the upper limit and is now absent. The derivative is $-4\pi N_Aa^2\exp(b)$, which is negative for every such $a$. The rise of the association constant at large contact distance is therefore a consequence of letting the pair region grow with the ions, as (P4) does.

\subsection{Numerical illustration: protonated ether and triflate}

Consider a model of a methacrylate resist at a bake temperature of $T=380$~K, in which the exposure has formed acid at $c=50$~mol/m$^3$. The carrier is a protonated ether group and the anion is triflate, $\mathrm{CF_3SO_3^-}$. We assume a relative permittivity $\varepsilon=4$, a radius $R_+=0.2$~nm for the protonated ether and a radius $R_-=0.3$~nm for triflate. To show the effect of size, triflate is then replaced by a larger anion with an assumed radius of $0.4$~nm. The results rest on these assumed parameters and on (P1) to (P4), and are those of the model.

Equations~\eqref{eq:lB} and \eqref{eq:criterion} give
\begin{equation}
l_B=11.0\ \mathrm{nm},\qquad a^*=3.66\ \mathrm{nm}.
\end{equation}
The table lists the quantities that follow from Eqs.~\eqref{eq:a}, \eqref{eq:u}, \eqref{eq:b}, \eqref{eq:fuoss}, \eqref{eq:slope} and \eqref{eq:f}.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Triflate & Larger anion\\
\hline
$a$ (nm) & $0.50$ & $0.60$\\
$|u(a)|$ (eV) & $0.720$ & $0.600$\\
$b=l_B/a$ & $22.0$ & $18.3$\\
$N_Av$ (m$^3$/mol) & $3.15 \times 10^{-4}$ & $5.45 \times 10^{-4}$\\
$K_A$ (m$^3$/mol) & $1.12 \times 10^{6}$ & $4.94 \times 10^{4}$\\
$d\ln K_A/da$ (nm$^{-1}$) & $-38.0$ & $-25.5$\\
Free fraction $f$ & $1.34 \times 10^{-4}$ & $6.36 \times 10^{-4}$\\
\hline
\end{tabular}
\end{center}

Both contact distances are below $a^*$, so the larger anion pairs more weakly. By Eq.~\eqref{eq:forms}, the slope at the contact distance of the triflate pair stays negative up to a permittivity of $\varepsilon^*=29.3$. In Eq.~\eqref{eq:ratio} the pair volume grows by a factor of $1.73$ while the Boltzmann factor falls by a factor of $39.0$, and $K_A$ falls by a net factor of $22.6$.

Both distances are also below the threshold $a_s=3.27$~nm of the shell with $\lambda=2^{1/3}$. Equation~\eqref{eq:Ksratio} gives $K_s/K_A=0.164$ for triflate and $0.201$ for the larger anion, so with that definition of a pair the constant falls by a factor of $18.5$, in the same direction.

In the contact model the replacement raises the free fraction by a factor of $4.75$, which agrees to better than one part in a thousand with the square root of the factor by which $K_A$ falls. The concentration of free protonated ether rises from $0.00669$ to $0.0318$~mol/m$^3$, and with either anion fewer than one carrier cation in a thousand is free.